# Flat equilibrium conductivity and dispersive transients in multiple trapping: verification in Python

```python
# Result under test: carriers in a flat band with instantaneous scattering and
# immobile traps have equilibrium conductivity e*mu0*n_c at every frequency,
# while carriers suddenly injected into the band give a dispersive current.
# mu0: band mobility; n_c: equilibrium free density; a, b: capture and release
# rates for a small excess; Q(s)=s*(1+sum(a/(s+b))); t0: trap-free transit time;
# alpha=kT/E0 for an exponential tail of width E0; nu: attempt rate.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import comb, gamma

rng = np.random.default_rng(7)


def invert_laplace(transform, time, order=12):
    """Bromwich integral with Euler summation, using only Re(s)>0."""
    weight = np.ones(2 * order + 1)
    weight[0] = 0.5
    weight[-1] = 2.0 ** -order
    for k in range(1, order):
        weight[2 * order - k] = (weight[2 * order - k + 1]
                                 + 2.0 ** -order * comb(order, k))
    k = np.arange(2 * order + 1)
    s = (order * np.log(10) / 3 + 1j * np.pi * k) / time
    return (10 ** (order / 3) / time
            * np.sum((-1.0) ** k * weight * transform(s).real))


def q_function(s, a, b):
    s = np.atleast_1d(s)
    return s * (1 + np.sum(a / (s[:, None] + b), axis=1))


# Master equation on a ring; kT=1, lattice spacing=1, bare hop rate=1.
def ring_generator(edge, capture, release, field):
    size = len(edge)
    matrix = np.zeros((2 * size, 2 * size))
    velocity = np.zeros(2 * size)
    for i in range(size):
        j = (i + 1) % size
        forward = np.exp(-(edge[j] - edge[i] - field) / 2)
        backward = np.exp((edge[j] - edge[i] - field) / 2)
        matrix[j, i] += forward
        matrix[i, i] -= forward
        matrix[i, j] += backward
        matrix[j, j] -= backward
        velocity[i] += forward
        velocity[j] -= backward
        matrix[size + i, i] += capture[i]
        matrix[i, i] -= capture[i]
        matrix[i, size + i] += release[i]
        matrix[size + i, size + i] -= release[i]
    return matrix, velocity


def ring_equilibrium(edge, capture, release):
    band = np.exp(-edge)
    p = np.concatenate([band, band * capture / release])
    return p / p.sum()


def ring_response(edge, capture, release, omega):
    step = 1e-3
    p = ring_equilibrium(edge, capture, release)
    m0, v0 = ring_generator(edge, capture, release, 0.0)
    mp, vp = ring_generator(edge, capture, release, step)
    mm, vm = ring_generator(edge, capture, release, -step)
    source = (mp - mm) @ p / (2 * step)
    change = np.linalg.solve(-1j * omega * np.eye(len(p)) - m0, source)
    return (vp - vm) @ p / (2 * step) + v0 @ change


size = 12
capture = rng.uniform(0.2, 2.0, size)
release = 10 ** rng.uniform(-3, 0, size)
flat = np.zeros(size)
p_flat = ring_equilibrium(flat, capture, release)
theta_ring = p_flat[:size].sum()
ring_frequencies = [1e-4, 1e-2, 1.0, 1e2]
flat_response = np.array([ring_response(flat, capture, release, w)
                          for w in ring_frequencies])
assert np.max(np.abs(flat_response / theta_ring - 1)) < 1e-6

rough = rng.normal(size=size)
rough = (rough - rough.mean()) / rough.std()
p_rough = ring_equilibrium(rough, capture, release)
bond = np.sqrt(p_rough[:size] * np.roll(p_rough[:size], -1))
low = ring_response(rough, capture, release, 1e-7).real
high = ring_response(rough, capture, release, 1e5).real
assert abs(low / (size ** 2 / np.sum(1 / bond)) - 1) < 1e-4
assert abs(high / bond.sum() - 1) < 1e-4
assert high / low > 1.05

# Same ring after a field step: equilibrium start against band injection.
field = 0.1
matrix, velocity = ring_generator(flat, capture, release, field)
injected = np.concatenate([np.ones(size) / size, np.zeros(size)])
ring_times = [0.0, 1.0, 10.0, 1e6]
drift_eq = np.array([velocity @ expm(matrix * t) @ p_flat
                     for t in ring_times])
drift_inj = np.array([velocity @ expm(matrix * t) @ injected
                      for t in ring_times])
drift_unit = 2 * np.sinh(field / 2)
assert np.max(np.abs(drift_eq / (drift_unit * theta_ring) - 1)) < 1e-5
assert np.all(np.diff(drift_inj) < 0)
assert abs(drift_inj[-1] / (drift_unit * theta_ring) - 1) < 1e-5

# Finite velocity memory: right-moving, left-moving and trapped states.
scatter, cap, rel = 50.0, 2.0, 0.1
three = np.array([[-scatter / 2 - cap, scatter / 2, rel / 2],
                  [scatter / 2, -scatter / 2 - cap, rel / 2],
                  [cap, cap, -rel]])
theta_three = rel / (rel + cap)
v_state = np.array([1.0, -1.0, 0.0])
p_three = np.array([theta_three / 2, theta_three / 2, 1 - theta_three])
for omega in [0.01, 3.0, 100.0]:
    direct = v_state @ np.linalg.solve(-1j * omega * np.eye(3) - three,
                                     v_state * p_three)
    assert abs(direct / (theta_three / (scatter + cap - 1j * omega))
               - 1) < 1e-10

# Nonlinear trap filling against the small-injection Laplace formula.
sites = np.array([1.0, 0.5, 0.2])
coefficient = np.array([2.0, 1.0, 1.5])
escape = np.array([1.0, 0.3, 0.05])
free0 = 0.4
filled0 = sites * coefficient * free0 / (coefficient * free0 + escape)
occupancy = filled0 / sites
a_small = coefficient * sites * (1 - occupancy)
b_small = escape / (1 - occupancy)


def filling(time, y):
    rate = coefficient * y[0] * (sites - y[1:]) - escape * y[1:]
    return np.concatenate([[-rate.sum()], rate])


excess = 1e-4
checks = np.array([0.3, 2.0, 10.0])
solution = solve_ivp(filling, (0, 10), np.r_[free0 + excess, filled0],
                     method="LSODA", t_eval=checks, rtol=1e-11, atol=1e-14)
for t, free in zip(checks, solution.y[0]):
    formula = invert_laplace(lambda s: 1 / q_function(s, a_small, b_small), t)
    assert abs((free - free0) / excess / formula - 1) < 1e-3

# Rough parameters in the regime of holes in hydrogenated amorphous silicon.
temperature = 300.0                 # K
kt = const.k * temperature / const.e  # eV
tail = 0.045                        # eV
alpha = kt / tail
nu = 1e12                           # 1/s
mobility = 1.0                      # cm2/Vs
thickness_nm = 5000.0
field_mv = 0.02                     # MV/cm
fermi = 0.70                        # eV from mobility edge
edge_dos = 4e21                     # 1/(eV cm3)
thickness = thickness_nm * 1e-7     # cm
field_v = field_mv * 1e6            # V/cm
t0 = thickness / (mobility * field_v)
band_states = edge_dos * kt
free_density = band_states * np.exp(-fermi / kt)
sigma = const.e * mobility * free_density
sigma_au = sigma * 100 / (const.e ** 2 / (const.hbar
           * const.physical_constants["Bohr radius"][0]))

width = 0.001
depth = np.arange(width / 2, 1.2, width)
state_ratio = np.exp(-depth / tail) * width / kt
filled = 1 / (1 + np.exp((fermi - depth) / kt))
a_tail = nu * state_ratio * (1 - filled)
b_tail = nu * np.exp(-depth / kt) / (1 - filled)
trapped_density = np.sum(band_states * state_ratio * filled)
free_share = free_density / (free_density + trapped_density)
excess_share = 1 / (1 + np.sum(a_tail / b_tail))

# The power law of Q, using an empty tail in units nu=1.
b_empty = np.exp(-depth / kt)
small_s = 1e-8
power_q = np.pi / np.sin(np.pi * alpha) * small_s ** alpha
assert abs(q_function(small_s, state_ratio, b_empty)[0] / power_q - 1) < 2e-3

# Individual trapping histories against the finite-sample formula.
carriers, events, short_t0 = 10000, 480, 200.0
flight = rng.exponential(alpha, (carriers, events))
trap_depth = rng.exponential(tail, (carriers, events))
wait = rng.exponential(1.0, (carriers, events)) * np.exp(trap_depth / kt)
start = np.cumsum(flight + wait, axis=1) - flight - wait


def charge_transform(s, a, b, transit):
    x = q_function(s, a, b) * transit
    return (1 - np.exp(-x)) / (x * s)


for t in [1e2, 1e3, 1e4, 1e5]:
    time_free = np.sum(np.clip(t - start, 0, flight), axis=1)
    position = np.minimum(time_free / short_t0, 1)
    formula = invert_laplace(
        lambda s: charge_transform(s, state_ratio, b_empty, short_t0), t)
    error = position.std() / np.sqrt(carriers)
    assert abs(position.mean() - formula) < 5 * error + 1e-4
del flight, trap_depth, wait, start


# Current relative to its value when every injected carrier is free.
def relative_current(time):
    def transform(s):
        q = q_function(s, a_tail, b_tail)
        return (1 - np.exp(-q * t0)) / q
    return invert_laplace(transform, time)


def local_slope(time):
    factor = 1.05
    return (np.log(relative_current(time * factor)
                   / relative_current(time / factor)) / (2 * np.log(factor)))


k_tail = np.pi * nu ** (1 - alpha) / np.sin(np.pi * alpha)
crossing = ((k_tail * t0) ** 2 * gamma(1 + alpha)
            / (2 * gamma(1 - alpha))) ** (1 / (2 * alpha))
early_time, late_time = 1e-3 * crossing, 1e2 * crossing
early_law = early_time ** (alpha - 1) / (k_tail * gamma(alpha))
late_law = (-t0 ** 2 * k_tail * late_time ** (-1 - alpha)
            / (2 * gamma(-alpha)))
# Finite distance from the asymptotic limits sets these tolerances.
assert abs(relative_current(early_time) / early_law - 1) < 0.02
assert abs(relative_current(late_time) / late_law - 1) < 0.06
early_slope, late_slope = local_slope(early_time), local_slope(late_time)
assert abs(early_slope - (alpha - 1)) < 0.02
assert abs(late_slope - (-1 - alpha)) < 0.05


def half_time(transit):
    def miss(log_time):
        return invert_laplace(lambda s: charge_transform(
            s, a_tail, b_tail, transit), np.exp(log_time)) - 0.5
    return np.exp(brentq(miss, np.log(crossing / 100),
                         np.log(crossing * 100)))


half_full, half_weak = half_time(t0), half_time(2 * t0)
assert abs(half_weak / half_full / 2 ** (1 / alpha) - 1) < 0.02

# Linear response of one isolated two-site pair.
def pair_generator(bias):
    there, back = 0.3 * np.exp(0.8 * bias), 0.7 * np.exp(-0.2 * bias)
    return np.array([[-there, back], [there, -back]])


p_pair = np.array([0.7, 0.3])
pair_source = (pair_generator(1e-4) - pair_generator(-1e-4)) @ p_pair / 2e-4
for omega in [0.1, 1.0, 8.0]:
    pair_change = np.linalg.solve(-1j * omega * np.eye(2)
                                  - pair_generator(0.0), pair_source)
    loss = (-1j * omega * pair_change[1]).real
    assert abs(loss / (0.21 * omega ** 2 / (1 + omega ** 2)) - 1) < 1e-6

# Sum of tail-state pairs cut off from the band, relative to the band
# conductivity. Tail states that exchange carriers with the band give more:
# about 2% at 1 MHz and 3% at 1 GHz.
local_nm = 0.5
pair_step = 0.005
pair_depth = np.arange(pair_step / 2, fermi, pair_step)
e1, e2 = pair_depth[:, None], pair_depth[None, :]
gap = np.exp(-np.abs(e1 - e2) / kt)
pair_weight = (np.exp(-(e1 + e2) / tail + np.minimum(e1, e2) / kt)
               / (1 + gap) * pair_step ** 2)


def pair_ratio(frequency):
    omega = 2 * np.pi * frequency
    dr = 0.05e-7
    total = 0.0
    for r in np.arange(dr / 2, 8e-7, dr):
        rate = nu * np.exp(-2 * r / (local_nm * 1e-7)) * (1 + gap)
        total += (4 * np.pi * r ** 4 * dr * np.sum(
            pair_weight * omega ** 2 * rate / (rate ** 2 + omega ** 2)))
    return edge_dos * total / (6 * kt ** 2 * mobility)


# Sizes of other effects left out of the model.
permittivity = 12 * const.epsilon_0
tau = const.m_e * mobility * 1e-4 / const.e
total_capture = nu / alpha
coulomb_lowering = np.sqrt(const.e * field_v * 100 / (np.pi * permittivity))
defect_density = 1e15
defect_events = nu / band_states * defect_density * t0
sheet = 1e9
electrode_sheet = permittivity * field_v * 100 / const.e * 1e-4
demarcation = kt * np.log(nu * crossing)
deep_states = edge_dos * tail * np.exp(-demarcation / tail)
relaxation = permittivity / (sigma * 100)
spacing_nm = (edge_dos * tail) ** (-1 / 3) * 1e7

print(f"T = {temperature:.0f} K; kT = {kt:.5f} eV; tail = {tail:.3f} eV")
print(f"alpha = {alpha:.4f}; attempt rate = {nu:.1e} 1/s")
print(f"thickness = {thickness_nm:.0f} nm; field = {field_mv:.3f} MV/cm")
print(f"band mobility = {mobility:.2f} cm2/Vs; Fermi depth = {fermi:.2f} eV")
print(f"edge density of states = {edge_dos:.1e} 1/(eV cm3)")
print(f"band states N_c = {band_states:.3e} 1/cm3")
print(f"free density n_c = {free_density:.3e} 1/cm3")
print(f"equilibrium hole conductivity = {sigma:.3e} S/cm")
print(f"the same conductivity = {sigma_au:.3e} atomic units")
print(f"equilibrium free share = {free_share:.3e}")
print(f"late free share of small excess = {excess_share:.3e}")
print(f"ring equilibrium free share = {theta_ring:.5f}")
for w, response in zip(ring_frequencies, flat_response):
    print(f"ring omega/hop rate {w:.0e}: response/share = "
          f"{response.real / theta_ring:.7f}")
for t, eq, inj in zip(ring_times, drift_eq, drift_inj):
    print(f"ring time*hop rate {t:.0e}: share equilibrium, injected = "
          f"{eq / drift_unit:.5f}, {inj / drift_unit:.5f}")
print(f"trap-free transit t0 = {t0:.3e} s")
print(f"total capture rate = {total_capture:.3e} 1/s")
print(f"crossing time t_T = {crossing:.3e} s")
for t in [1e-7, 1e-6, 1e-5, 1e-4, 1e-3]:
    print(f"time {t:.0e} s: current/all-free current = "
          f"{relative_current(t):.3e}")
print(f"early slope at {early_time:.2e} s = {early_slope:.4f}; "
      f"law {alpha - 1:.4f}")
print(f"late slope at {late_time:.2e} s = {late_slope:.4f}; "
      f"law {-1 - alpha:.4f}")
print(f"half-charge time, full field = {half_full:.3e} s")
print(f"half-charge time, half field = {half_weak:.3e} s")
print(f"their ratio = {half_weak / half_full:.4f}; "
      f"law = {2 ** (1 / alpha):.4f}")
for f in [1e3, 1e6, 1e9]:
    s = 2j * np.pi * f
    share = abs(s / q_function(s, a_tail, b_tail)[0])
    print(f"modulated injection {f:.0e} Hz: |s/Q| = {share:.3e}")
print(f"nominal scattering time, free mass = {tau:.3e} s")
print(f"capture rate * scattering time = {total_capture * tau:.3e}")
print(f"(omega*tau)^2 at 1 THz = {(2 * np.pi * 1e12 * tau) ** 2:.3e}")
print(f"localization length = {local_nm:.2f} nm; "
      f"tail-state spacing = {spacing_nm:.3f} nm")
for f in [1e6, 1e9]:
    print(f"isolated-pair hopping/band conductivity at {f:.0e} Hz = "
          f"{pair_ratio(f):.3e}")
print(f"1D ring, edge rms {kt:.5f} eV: high/low response = {high / low:.3f}")
print(f"field drop over localization length/kT = "
      f"{field_v * local_nm * 1e-7 / kt:.3e}")
print(f"Coulomb barrier lowering, relative permittivity 12 = "
      f"{coulomb_lowering:.4f} eV")
print(f"deep defects {defect_density:.1e} 1/cm3: captures per transit = "
      f"{defect_events:.3f}")
print(f"fraction lost to deep defects = {1 - np.exp(-defect_events):.3f}")
print(f"diffusion spread/thickness = "
      f"{np.sqrt(2 * kt / (field_v * thickness)):.4f}")
print(f"injected sheet = {sheet:.1e} 1/cm2; sheet/electrode charge = "
      f"{sheet / electrode_sheet:.3e}")
print(f"demarcation depth at t_T = {demarcation:.4f} eV")
print(f"injected density/states below it = "
      f"{sheet / thickness / deep_states:.3e}")
print(f"dielectric relaxation time, holes only = {relaxation:.3e} s")
print("verified")
```

It prints:

```
T = 300 K; kT = 0.02585 eV; tail = 0.045 eV
alpha = 0.5745; attempt rate = 1.0e+12 1/s
thickness = 5000 nm; field = 0.020 MV/cm
band mobility = 1.00 cm2/Vs; Fermi depth = 0.70 eV
edge density of states = 4.0e+21 1/(eV cm3)
band states N_c = 1.034e+20 1/cm3
free density n_c = 1.799e+08 1/cm3
equilibrium hole conductivity = 2.883e-11 S/cm
the same conductivity = 6.267e-16 atomic units
equilibrium free share = 3.069e-06
late free share of small excess = 5.343e-06
ring equilibrium free share = 0.00731
ring omega/hop rate 1e-04: response/share = 1.0000000
ring omega/hop rate 1e-02: response/share = 1.0000000
ring omega/hop rate 1e+00: response/share = 1.0000000
ring omega/hop rate 1e+02: response/share = 1.0000000
ring time*hop rate 0e+00: share equilibrium, injected = 0.00731, 1.00000
ring time*hop rate 1e+00: share equilibrium, injected = 0.00731, 0.38399
ring time*hop rate 1e+01: share equilibrium, injected = 0.00731, 0.06001
ring time*hop rate 1e+06: share equilibrium, injected = 0.00731, 0.00731
trap-free transit t0 = 2.500e-08 s
total capture rate = 1.741e+12 1/s
crossing time t_T = 9.093e-05 s
time 1e-07 s: current/all-free current = 1.490e-03
time 1e-06 s: current/all-free current = 5.594e-04
time 1e-05 s: current/all-free current = 2.104e-04
time 1e-04 s: current/all-free current = 5.549e-05
time 1e-03 s: current/all-free current = 2.011e-06
early slope at 9.09e-08 s = -0.4257; law -0.4255
late slope at 9.09e-03 s = -1.6030; law -1.5745
half-charge time, full field = 9.217e-05 s
half-charge time, half field = 3.048e-04 s
their ratio = 3.3068; law = 3.3419
modulated injection 1e+03 Hz: |s/Q| = 1.008e-04
modulated injection 1e+06 Hz: |s/Q| = 1.898e-03
modulated injection 1e+09 Hz: |s/Q| = 3.720e-02
nominal scattering time, free mass = 5.686e-16 s
capture rate * scattering time = 9.897e-04
(omega*tau)^2 at 1 THz = 1.276e-05
localization length = 0.50 nm; tail-state spacing = 1.771 nm
isolated-pair hopping/band conductivity at 1e+06 Hz = 3.471e-04
isolated-pair hopping/band conductivity at 1e+09 Hz = 1.770e-02
1D ring, edge rms 0.02585 eV: high/low response = 1.471
field drop over localization length/kT = 3.868e-02
Coulomb barrier lowering, relative permittivity 12 = 0.0310 eV
deep defects 1.0e+15 1/cm3: captures per transit = 0.242
fraction lost to deep defects = 0.215
diffusion spread/thickness = 0.0719
injected sheet = 1.0e+09 1/cm2; sheet/electrode charge = 7.540e-03
demarcation depth at t_T = 0.4738 eV
injected density/states below it = 4.149e-04
dielectric relaxation time, holes only = 3.686e-02 s
verified
```
